\section*{Fluctuation shift of the ordering transition in a symmetric diblock melt}

This derivation finds the value of $\chi N$ at which the lamellar phase becomes stable in the bulk when composition fluctuations are included.

\subsection*{Premises and conventions}

\begin{itemize}
\item The melt is incompressible. Each chain has $N$ monomers in two blocks of equal length. Both blocks have monomer density $\rho$ and statistical segment length $a$, and the chains are Gaussian, with $R_g^2=Na^2/6$.
\item The local fraction of block 1 is $\tfrac12+\psi$. Free energies are per chain in units of $k_BT$, and contact costs $\chi N\langle\phi_1\phi_2\rangle$, where $\langle\cdot\rangle$ is a volume average.
\item The mean-field free energy to fourth order in $\psi$ serves as the Hamiltonian of the fluctuations. Its fourth-order kernel is replaced by a constant, fixed by a lamella.
\item Fluctuations are treated by a Gaussian trial distribution with an isotropic spectrum, concentrated near the wave number $q^*$ of the mean-field instability.
\end{itemize}

The invariant degree of polymerisation is $\bar N=N\rho^2a^6$.

\subsection*{Step 1: one chain in weak fields}

Let $s\in[0,1]$ run along the chain, with $\sigma(s)=+1$ on block 1 and $-1$ on block 2. A chain in the fields $P$ and $w$ has energy $\int_0^1(P-\sigma w)\,ds$. Let $Q$ be its partition function divided by that of a free chain. Subtracting the field energy $\langle P\rangle-2\langle w\psi\rangle$ from $-\ln Q$ leaves the conformational free energy
\begin{equation}
G[\psi]=\max_{w,P}\left\{2\langle w\psi\rangle-\langle P\rangle-\ln Q\right\}.
\end{equation}
Stationarity in $w$ and $P$ imposes the profile $\psi$ and incompressibility. The extremum is a maximum because $\ln Q$ is convex in the fields.

Take $\psi=A(e^{iqz}+e^{-iqz})$. Reversing the chain exchanges the blocks, so $Q$ is even in $w$. To order $A^4$ the fields needed are therefore $w\cos qz$ and $p\cos 2qz$, with $w\sim A$ and $p\sim A^2$. A third harmonic of $w$ is of order $A^3$ and first contributes at order $A^6$.

With $x=q^2R_g^2$, a Gaussian chain gives $e^{-x|s-s'|}$ for the correlation of $e^{iqz}$ at two points. Expanding $\ln Q$ gives
\begin{equation}
\ln Q=\frac{w^2D}{4}+\frac{p^2g}{4}-\frac{w^2p\,T_3}{8}+w^4\left(\frac{T_4}{64}-\frac{D^2}{32}\right).
\end{equation}
The two second-order functions are
\begin{equation}
D(x)=\iint\sigma\sigma' e^{-x|s-s'|}ds\,ds'=\frac{2x-6+8e^{-x/2}-2e^{-x}}{x^2},
\end{equation}
\begin{equation}
g=\frac{2(e^{-4x}+4x-1)}{(4x)^2}.
\end{equation}
The factors of $T_3$ and $T_4$ combine the exponential series with the averages of the cosines: $\tfrac12\cdot\tfrac14$ and $\tfrac1{24}\cdot\tfrac38$. $T_3$ is the chain integral for wave numbers $(1,1,-2)q$, and $T_4$ that for $(1,1,-1,-1)q$. The term in $D^2$ comes from the logarithm.

Maximising over $p$ gives $p=w^2T_3g^{-1}/4$. At leading order $w=(4/D)A$, which suffices because $G$ is stationary in $w$. Adding the contact term $\chi N(\tfrac14-\langle\psi^2\rangle)$ and dropping the constant,
\begin{equation}
\Phi_0=\left(\frac4D-2\chi N\right)A^2+\frac{\lambda}{4}A^4,\qquad
\lambda=\frac{16}{D^4}\left(2D^2+\frac{T_3^2}{g}-T_4\right).
\end{equation}

\subsection*{Step 2: instability and quartic coefficient}

Write $F(x)=4/D(x)$. The quadratic coefficient first vanishes at the maximum of $D$, where $x^*=3.7852$ and
\begin{equation}
(\chi N)_s=\frac{F(x^*)}{2}=\frac{2}{D(x^*)}=10.495.
\end{equation}
The curvature there is $F''(x^*)=0.9624$.

For $T_3$ and $T_4$, order the points along the chain. A segment of length $\Delta$ that carries cumulative wave number $nq$ contributes $e^{-n^2x\Delta}$. In $T_3$, the orderings whose middle point carries $-2q$ give an integral equal to $-D'(x)/2$, which vanishes at $x^*$. The four remaining orderings are equal by chain reversal. In $T_4$, eight orderings have $n^2=1,4,1$ and sixteen have $n^2=1,0,1$.

Each ordered integral is a corner entry of a product of matrix exponentials, one for each half of the chain. The diagonal supplies the decay and each superdiagonal entry inserts one point:
\begin{equation}
T_3=4\left[e^{B_+/2}e^{B_-/2}\right]_{14},\qquad
B_\pm=\begin{pmatrix}0&1&0&0\\0&-4x^*&\pm1&0\\0&0&-x^*&\pm1\\0&0&0&0\end{pmatrix},
\end{equation}
\begin{equation}
T_4=8J(4x^*)+16J(0),\qquad J(e)=\left[e^{M_+/2}e^{M_-/2}\right]_{15},
\end{equation}
where $M_\pm$ has diagonal $(0,-x^*,-e,-x^*,0)$ and superdiagonal entries $\pm1$. The result is $\lambda=156.6$.

\subsection*{Step 3: fluctuation Hamiltonian}

With $\psi_{\mathbf k}=V^{-1}\int\psi\,e^{-i\mathbf k\cdot\mathbf r}d^3r$, where $V$ is the volume, the Hamiltonian that reproduces $\Phi_0$ for a lamella is
\begin{equation}
\frac{H}{k_BT}=\frac{\rho V}{N}\left\{\frac12\sum_{\mathbf k}\left[\tau_0+C(k-q^*)^2\right]|\psi_{\mathbf k}|^2+\frac{\lambda}{24}\langle\psi^4\rangle\right\}.
\end{equation}
Here $\tau_0=2[(\chi N)_s-\chi N]$. Since $x-x^*\simeq2q^*R_g^2(k-q^*)$, expanding $F$ to second order gives $C=2x^*F''(x^*)R_g^2$.

Write $\psi=A(e^{iq^*z}+e^{-iq^*z})+\eta$. The trial distribution gives $\eta$ zero mean and the spectrum $\langle|\eta_{\mathbf k}|^2\rangle=(N/\rho V)/[r+C(k-q^*)^2]$, with $r>0$ to be chosen. On the shell $k^2$ is replaced by $q^{*2}$ and the radial integral is extended to infinity:
\begin{equation}
\Sigma=\langle\eta^2\rangle=\frac N\rho\,\frac{q^{*2}}{2\pi^2}\int_{-\infty}^{\infty}\frac{d\kappa}{r+C\kappa^2}=\frac{\varepsilon}{\sqrt r}.
\end{equation}
Using $N/(\rho R_g^3)=6^{3/2}\bar N^{-1/2}$,
\begin{equation}
\varepsilon=\frac{6^{3/2}}{2\pi\sqrt{\bar N}}\sqrt{\frac{x^*}{2F''(x^*)}}.
\end{equation}

\subsection*{Step 4: self-consistent free energy}

The Gibbs--Bogoliubov inequality bounds the free energy by that of the trial Hamiltonian plus the mean difference of the two Hamiltonians. The $r$-derivative of the trial free energy is $\Sigma/2$, so its $r$-dependent part is $\varepsilon\sqrt r$. For Gaussian $\eta$ and fixed $m$, $\langle(m+\eta)^4\rangle=m^4+6m^2\Sigma+3\Sigma^2$. The bound, up to a constant common to both phases, is
\begin{equation}
\Phi=\tau_0A^2+\frac\lambda4A^4+\varepsilon\sqrt r+\frac{(\tau_0-r)\Sigma}{2}+\frac{\lambda\Sigma^2}{8}+\frac{\lambda A^2\Sigma}{2}.
\end{equation}
Minimising over $r$ gives the one-loop self-consistency condition
\begin{equation}
r=\tau_0+\frac{\lambda\Sigma}{2}+\lambda A^2.
\end{equation}
Its right side falls with $r$ and its left side rises, so it has one positive solution. At that solution $\partial\Phi/\partial(A^2)=r-\lambda A^2/2$. Hence either $A=0$, a local minimum since $r>0$, or $\lambda A^2=2r$.

Now scale $r=(\lambda\varepsilon)^{2/3}y$ and $\tau_0=(\lambda\varepsilon)^{2/3}t$. Set $\sqrt y=u$ in the disordered phase and $\sqrt y=v$ in the lamellar phase. The conditions become
\begin{equation}
t=u^2-\frac1{2u}=-v^2-\frac1{2v}.
\end{equation}
Substituting them into $\Phi$ gives
\begin{equation}
\frac{\lambda\Phi_{\rm dis}}{(\lambda\varepsilon)^{4/3}}=u-\frac1{8u^2},\qquad
\frac{\lambda\Phi_{\rm lam}}{(\lambda\varepsilon)^{4/3}}=-v^4-\frac1{8v^2}.
\end{equation}

\subsection*{Step 5: equal free energies}

Let $u=\kappa v$, where $\kappa$ is now the ratio of the two roots. The two expressions for $t$ give
\begin{equation}
v^3=\frac{1-\kappa}{2\kappa(1+\kappa^2)},
\end{equation}
so $0<\kappa<1$. Equating the free energies and multiplying by $v^2$ gives
\begin{equation}
v^6+\kappa v^3=\frac{1-\kappa^2}{8\kappa^2}.
\end{equation}
Inserting $v^3$ and dividing by $(1-\kappa)/(8\kappa^2)$ leads to
\begin{equation}
2(1-\kappa)+4\kappa^2(1+\kappa^2)=(1+\kappa)(1+\kappa^2)^2,
\end{equation}
which factorises as
\begin{equation}
(\kappa-1)(\kappa^4-2\kappa^3-2\kappa+1)=0.
\end{equation}
Dividing the quartic by $\kappa^2$ and setting $\mu=\kappa+1/\kappa$ gives $\mu^2-2\mu-2=0$. The positive root is $\mu=1+\sqrt3$, and
\begin{equation}
\kappa=\frac{\mu-\sqrt{\mu^2-4}}{2}=0.4354,\qquad t_t=-v^2-\frac1{2v}=-1.2793.
\end{equation}

The lamellar solution is a local minimum in $A^2$ when $4v^3>1$. This follows from $dr/d(A^2)=\lambda/[1+1/(4v^3)]$ and the requirement that this exceed $\lambda/2$. Here $v^3=0.545$, so the condition holds. At coexistence, the $t$-derivative of the scaled difference $\Phi_{\rm lam}-\Phi_{\rm dis}$ is $v^2-u^2>0$. Lowering $t$, which means raising $\chi N$, therefore favours the lamella. Its amplitude at the transition is finite, so the transition is first order.

Since $\chi N=(\chi N)_s-\tau_0/2$, the result is
\begin{equation}
(\chi N)_t=(\chi N)_s+3|t_t|\left[\frac{\lambda}{2\pi}\sqrt{\frac{x^*}{2F''(x^*)}}\right]^{2/3}\bar N^{-1/3},
\end{equation}
or, with the computed coefficients,
\begin{equation}
\boxed{(\chi N)_t=10.495+41.0\,\bar N^{-1/3}}
\end{equation}
The shift vanishes as $\bar N\to\infty$, which recovers the mean-field value.

\subsection*{Numerical illustration}

Consider a model of a symmetric polystyrene-\emph{block}-polyisoprene melt with $\bar N=10000$. The model assumes equal segment lengths and monomer densities for the two blocks. The results below belong to this model.

The shift is $41.02\,\bar N^{-1/3}=1.90$, so that
\begin{equation}
(\chi N)_t=10.495+1.90=12.40.
\end{equation}
At fixed $N$, the model needs a $\chi$ that is 18.1\% larger than the mean-field threshold before lamellae are stable. At the transition $A=\sqrt{2r/\lambda}$, and the mean fraction of block 1 oscillates about $\tfrac12$ with amplitude $\sqrt{8r/\lambda}=0.319$. The pattern thus appears with a finite composition contrast.